INDIRECT GAPS OF A SINGLE-HARMONIC POTENTIAL

Conventions. One particle of constant mass m moves along x in V(x) = 2V1 cos(2πx/a), with V1 > 0. The energy zero is the mean of V. Write

g = 2π/a, ε_p = ħ²p²/(2m), e1 = ħ²π²/(2ma²), q = V1/e1, w = E/e1.

So e1 is the free-particle energy at the zone boundary p = π/a. The nth gap Δ_n separates band n from band n+1, counted from the bottom. In one dimension each band of a periodic potential is monotonic in k between 0 and π/a (Floquet theory of Hill's equation). Gap edges therefore lie at k = 0 or k = π/a. All expansions are for small q at fixed n.

PROBLEM 1. The empty lattice and its ladder

(a) Find the free-particle crossings at k = 0 and k = π/a.
(b) Write the Schrödinger equation for the plane waves that belong to the nth crossing.
(c) Which crossings does V couple directly?

Solution.
(a) At k = 0 and k = π/a the waves p and −p belong to the same k if 2p is a multiple of g. Hence p = nπ/a, with energy

ε = n² e1, n = 1, 2, 3, …

Odd n belongs to k = π/a, even n to k = 0. Bands n and n+1 of the empty lattice touch there.

(b) Label the waves by an integer j:

p_j = (n − 2j)π/a, ε_j = (n − 2j)² e1.

The degenerate pair is j = 0 and j = n. Since 2cos(gx) = e^{igx} + e^{−igx}, the Fourier coefficients are V_g = V_{−g} = V1, and V changes j by one. With ψ = Σ_j c_j exp(ip_j x):

[w − (n − 2j)²] c_j = q (c_{j−1} + c_{j+1}).

(c) The pair is n steps apart. For n = 1 it is coupled directly, by V1. For n ≥ 2 the direct coupling is zero, and any splitting has to pass through other waves.

PROBLEM 2. Coupling through relay states

Let V(x) = Σ_G V_G e^{iGx} be real, with V_0 = 0. Take the pair k = G/2 and k − G = −G/2. Eliminate all other waves to second order in V, and find the splitting.

Solution. The Schrödinger equation for the plane-wave coefficients is

(E − ε_k) c_k = Σ_{G'} V_{G'} c_{k−G'}.

For a relay wave k − G', with G' ≠ 0 and G' ≠ G, keep the two large coefficients on the right:

(E − ε_{k−G'}) c_{k−G'} = V_{−G'} c_k + V_{G−G'} c_{k−G}.

Insert this into the equation for c_k:

(E − ε_k − D) c_k = U c_{k−G},

D = Σ' |V_{G'}|² / (E − ε_{k−G'}),

U = V_G + Σ' V_{G'} V_{G−G'} / (E − ε_{k−G'}).

The prime leaves out G' = 0 and G' = G. No denominator vanishes at the crossing, because in one dimension ±G/2 are the two waves with that energy.

The partner equation has the coupling U* and the same D: replacing G' by G − G' turns its relay wave into −(k − G'), which has equal energy. So

E = ε_k + D ± |U|,

and the splitting is 2|U| to leading order, with the denominators taken at E = ε_k.

If V_G = 0, the sum alone remains in U. Keeping relay-to-relay terms adds longer chains. The next one is

V_{G'} V_{G''} V_{G−G'−G''} / [(E − ε_{k−G'})(E − ε_{k−G'−G''})],

again with no relay equal to k or k − G. The rule: one factor V per step, one factor 1/(E − ε) per relay.

PROBLEM 3. The second gap

For the cosine potential find both edges of the second gap to order q².

Solution. Set n = 2. The pair j = 0, 2 has w = 4. The neighbouring relays are:

j = 1: energy 0, denominator 4 − 0 = 4
j = −1 and j = 3: energy 16, denominator 4 − 16 = −12

Coupling. The one two-step chain is 0 → 1 → 2:

U/e1 = q²/4.

Shift. Wave j = 0 can step to j = 1 or j = −1 and return:

D/e1 = q²/4 − q²/12 = q²/6.

Wave j = 2 has the same shift, through j = 1 and j = 3. The edges are

w₊ = 4 + q²/6 + q²/4 = 4 + 5q²/12, with c_2 = c_0,
w₋ = 4 + q²/6 − q²/4 = 4 − q²/12, with c_2 = −c_0.

Their difference is q²/2, so

Δ_2 = V1²/(2e1).

The shift D moves both edges together and drops out of the gap. The upper state is cosine-like at leading order.

PROBLEM 4. The nth gap

Show that to leading order in q

Δ_n = 2e1 qⁿ / [2ⁿ⁻¹ (n−1)!]².

Solution. Step 1, the chain. Each step changes j by one, and neither end may serve as a relay. A chain from 0 to n therefore stays between them. The shortest has n steps and passes j = 1, …, n−1 once each. Every other chain has extra back-and-forth pairs of steps, hence at least two more factors q.

Step 2, the denominators. At w = n²,

n² − (n − 2j)² = 4j(n − j).

Their product over the relays is

∏_{j=1}^{n−1} 4j(n − j) = 4ⁿ⁻¹ [(n−1)!]².

For n = 1 the product is empty and equals 1. The coupling in units of e1 is

C = qⁿ / {4ⁿ⁻¹ [(n−1)!]²} × [1 + O(q²)].

Step 3, the shift. For n > 2 the common shift D is of order q², a lower order than C, so its cancellation needs care. Let D now be in units of e1. The ladder is symmetric under j → n − j, so its solutions have c_n = ±c_0 and obey

w± = n² + D(w±) ± C(w±),

with one function D for both signs. Subtract:

w₊ − w₋ = D(w₊) − D(w₋) + C(w₊) + C(w₋).

D is smooth near w = n² and its derivative is O(q²). The difference of the D terms is thus O(q²)(w₊ − w₋), a relative correction. What remains at leading order is w₊ − w₋ = 2C. Multiplying by e1 and using 4ⁿ⁻¹ = (2ⁿ⁻¹)² gives the stated result.

Checks: n = 1 gives 2V1, and n = 2 gives V1²/(2e1). Successive leading terms have the ratio

Δ_{n+1}/Δ_n = q/(4n²).

PROBLEM 5. A direct harmonic beside the indirect path

Add 2V2 cos(4πx/a), with V2 real and of order V1²/e1. Find the second gap to order q². When does it close at this order?

Solution. The new term couples j = 0 and j = 2 directly, with strength V2. The relay path still gives V1²/(4e1). Both are of order q² and add as amplitudes:

U = V2 + V1²/(4e1),

Δ_2 = 2 |V2 + V1²/(4e1)|.

Chains that combine V2 with two factors V1 are of order q⁴. The relay term is positive for either sign of V1, since V1 enters squared. A positive V2 widens the gap. At this order the gap closes for

V2 = −V1²/(4e1).

For a still lower V2 it reopens with the sine-like state on top.

PROBLEM 6. A sinusoidally graded AlGaAs superlattice

A model Al_yGa_{1−y}As superlattice has the aluminium fraction

y(x) = y0 + δ cos(2πx/a), δ = 0.04, a = 10 nm.

Treat an electron moving along x in a one-band effective-mass model with constant mass. The assumed mass is 0.07 m_e, where m_e is the free-electron mass. The conduction-band edge near y0 is modelled as

E_c = E_0 + s(y − y0) + b(y − y0)²,

with an assumed slope s = 0.8 eV.

(a) For b = 0, find the first three minigaps.
(b) Find the second minigap for an assumed curvature b = 0.5 eV.
(c) Which b closes the second minigap at order δ²?

Solution.
(a) With b = 0 the band edge is a single harmonic, and 2V1 = sδ. Then

V1 = sδ/2 = 16.0 meV
e1 = ħ²π²/(2ma²) = 53.7 meV
q = V1/e1 = 0.298

Problem 4 gives the leading-order gaps. For comparison, the ladder of Problem 1 is cut to a finite matrix and diagonalised, with 21 waves for even n and 22 for odd n.

n = 1: leading order 32.0 meV; matrix 32.0 meV
n = 2: leading order 2.38 meV; matrix 2.36 meV
n = 3: leading order 0.0444 meV; matrix 0.0443 meV

Each pair agrees within 2 percent. The second and third minigaps are indirect: the composition profile has no harmonic that joins their waves in one step.

(b) Curvature makes a second harmonic out of a purely sinusoidal composition:

bδ² cos²(gx) = bδ²/2 + (bδ²/2) cos(2gx).

The constant moves the energy zero. The rest is 2V2 cos(2gx), so

V2 = bδ²/4 = 0.200 meV.

The relay amplitude is V1²/(4e1) = 1.19 meV. Problem 5 then gives

Δ_2 = 2 |V2 + V1²/(4e1)| = 2.78 meV,

against 2.38 meV for the straight band edge. The matrix with both harmonics gives 2.76 meV.

(c) Put V1 = sδ/2 and V2 = bδ²/4 into the closing condition:

bδ²/4 = −s²δ²/(16e1), so b = −s²/(4e1) = −2.98 eV.

The amplitude δ cancels, because the direct and the relay term both grow as δ². At this order the closing is set by the slope, the mass and the period. In general

Δ_2 = (δ²/2) |b + s²/(4e1)|.

The second minigap thus measures the curvature of the band edge plus a relay term s²/(4e1), which is present even when the band edge is linear in composition.